# Why doubling a p-i-n layer's thickness less than doubles its breakdown voltage: test program

```python
# Result under test: in an undoped p-i-n layer of thickness W whose ionization
# coefficient is alpha = A*F**7 (F = field), the avalanche breakdown voltage is
# V = A**(-1/7) * W**(6/7), so doubling W multiplies V by 2**(6/7) = 1.811.
# Independent road: Poisson's equation by finite differences, then the matrix
# that maps one generation of electron-hole pairs to the next; breakdown is the
# voltage at which its largest eigenvalue (growth per generation) equals 1.
# Working units: cm, V, V/cm, 1/cm, cm^-3. The permittivity and gap
# are those of diamond; the ionization coefficient is an assumed model value,
# not a fit to diamond.
import numpy as np
from scipy.optimize import brentq
from scipy.constants import e as q, epsilon_0, hbar, m_e

power = 7
field_ref = 6.0e6          # V/cm
alpha_ref = 1.0e3          # 1/cm at field_ref
thin, thick = 10e-4, 20e-4 # cm
eps_rel = 5.7
gap = 5.5                  # eV
residual = 1e15            # cm^-3, unintended doping of the layer
contact = 1e19             # cm^-3, doping of both contacts
tunnel_mass = 0.2          # in electron masses
eps = eps_rel * epsilon_0 / 100   # F/cm


def power_law(n, scale=1.0):
    return lambda field: scale * alpha_ref * (field / field_ref) ** n


def growth(voltage, width, alpha_n, alpha_p, doping=0.0, cells=160):
    """Largest eigenvalue of the pair-generation matrix at a given voltage."""
    h = width / cells
    m = cells - 1
    laplace = (np.diag(-2 * np.ones(m)) + np.diag(np.ones(m - 1), 1)
               + np.diag(np.ones(m - 1), -1))
    source = -q * doping / eps * h**2 * np.ones(m)
    source[-1] -= voltage
    potential = np.concatenate(([0.0], np.linalg.solve(laplace, source),
                                [voltage]))
    field = np.diff(potential) / h
    an, ap = alpha_n(field), alpha_p(field)
    # row: birthplace of daughter, column: birthplace of parent;
    # electrons travel towards larger x, holes towards smaller x
    ones = np.ones((cells, cells))
    kernel = (np.tril(ones, -1) * an[:, None] + np.triu(ones, 1) * ap[:, None]
              + np.diag((an + ap) / 2)) * h
    return np.max(np.abs(np.linalg.eigvals(kernel)))


def avalanche_voltage(width, alpha_n, alpha_p, doping=0.0, cells=160):
    return brentq(lambda v: np.log(growth(v, width, alpha_n, alpha_p,
                                          doping, cells)),
                  2e6 * width, 1.5e7 * width, xtol=1e-4)


nodes, weights = np.polynomial.legendre.leggauss(60)


def integral_voltage(width, alpha, doping=0.0, contact_doping=None):
    """Total voltage at which the ionization integral is 1 (equal coefficients)."""
    drop = q * doping * width / eps

    def integrals(peak):
        far = peak - drop
        parts = [(peak, far, width)]
        if contact_doping:
            parts.append((0.0, peak, eps * peak / (q * contact_doping)))
            parts.append((far, 0.0, eps * far / (q * contact_doping)))
        ionization = voltage = 0.0
        for start, end, length in parts:
            field = start + (end - start) * (nodes + 1) / 2
            w = weights * length / 2
            ionization += w @ alpha(field)
            voltage += w @ field
        return ionization, voltage

    peak = brentq(lambda p: integrals(p)[0] - 1, 2e6, 2e7, xtol=1e-3)
    return integrals(peak)[1]


def close(a, b, tol):
    return abs(a / b - 1) < tol


# Main result: closed formula against the generation matrix
A = alpha_ref / field_ref**power
law = power_law(power)
v_thin = A ** (-1 / power) * thin ** (1 - 1 / power)
v_thick = A ** (-1 / power) * thick ** (1 - 1 / power)
v_thin_num = avalanche_voltage(thin, law, law)
v_thick_num = avalanche_voltage(thick, law, law)
ratio_num = v_thick_num / v_thin_num
assert close(v_thin_num, v_thin, 1e-6)
assert close(v_thick_num, v_thick, 1e-6)
assert close(ratio_num, 2 ** (6 / 7), 1e-6)
assert round(ratio_num, 2) == 1.81

# Cause: the old field over twice the path gives two daughters per pair
growth_old_field = growth(2 * v_thin, thick, law, law)
assert close(growth_old_field, 2, 1e-6)

# Thickness needed for twice the voltage
thickness_factor = brentq(
    lambda s: integral_voltage(s * thin, law) - 2 * v_thin_num, 1.5, 3)
assert close(thickness_factor, 2 ** (7 / 6), 1e-6)

# Unequal coefficients with a fixed ratio: logarithmic mean, same scaling
hole_ratio = 3.0
law_p = power_law(power, hole_ratio)
u_thin = avalanche_voltage(thin, law, law_p)
u_thick = avalanche_voltage(thick, law, law_p)
u_coarse = avalanche_voltage(thin, law, law_p, cells=80)
log_mean = (hole_ratio - 1) / np.log(hole_ratio)
assert close(u_thin, v_thin * log_mean ** (-1 / power), 1e-5)
assert close(u_thick / u_thin, 2 ** (6 / 7), 1e-5)

# Unequal powers: the stated ratio must fail
law_5 = power_law(5)
mixed_ratio = (avalanche_voltage(thick, law, law_5)
               / avalanche_voltage(thin, law, law_5))
assert mixed_ratio < 1.80

# Other exponents
other = {}
for n in (5, 9):
    f = power_law(n)
    other[n] = avalanche_voltage(thick, f, f) / avalanche_voltage(thin, f, f)
    assert close(other[n], 2 ** (1 - 1 / n), 1e-6)

# Exponential law matched in value and slope at the thin layer's field
b_exp = power * field_ref
a_exp = alpha_ref * np.exp(power)
exp_law = lambda field: a_exp * np.exp(-b_exp / field)
e_thin = integral_voltage(thin, exp_law)
e_thick = integral_voltage(thick, exp_law)
exp_ratio = e_thick / e_thin
assert close(exp_ratio, 2 * power / (power + np.log(2)), 1e-7)
exponent_thick = b_exp / (e_thick / thick)

# Residual doping: full solution against the second-order estimate
shifts, drops = [], []
for width, v0 in ((thin, v_thin), (thick, v_thick)):
    v_doped = avalanche_voltage(width, law, law, residual)
    assert close(v_doped, integral_voltage(width, law, residual), 1e-5)
    drop = q * residual * width / eps
    shift = v_doped / v0 - 1
    estimate = -(power - 1) / 24 * (drop * width / v0) ** 2
    assert close(shift, estimate, 0.05)
    shifts.append(shift)
    drops.append(drop)
doped_ratio = v_thick * (1 + shifts[1]) / (v_thin * (1 + shifts[0]))

# Contacts, built-in potential, dead space, tunnelling, temperature
contact_depth = eps * field_ref / (q * contact)
c_thin = integral_voltage(thin, law, 0.0, contact)
c_thick = integral_voltage(thick, law, 0.0, contact)
built_in = gap             # V, rough upper size
built_in_ratio = (v_thick - built_in) / (v_thin - built_in)
dead_space = 1.5 * gap / field_ref
dead_shift = 2 * dead_space / (power * thin)
tunnel_exponent = (4 * np.sqrt(2 * tunnel_mass * m_e) * (gap * q) ** 1.5
                   / (3 * q * hbar * field_ref * 100))
weaker = power_law(power, 0.8)
w_thin, w_thick = integral_voltage(thin, weaker), integral_voltage(thick, weaker)
assert close(w_thick / w_thin, 2 ** (6 / 7), 1e-7)

# Exponential law, residual doping, contacts and built-in potential together
all_thin = integral_voltage(thin, exp_law, residual, contact) - built_in
all_thick = integral_voltage(thick, exp_law, residual, contact) - built_in
all_ratio = all_thick / all_thin
assert abs(all_ratio / ratio_num - 1) < 0.02

print(f"Layer thicknesses: {thin*1e4:.0f} and {thick*1e4:.0f} um")
print(f"Ionization coefficient at {field_ref/1e6:.1f} MV/cm: {alpha_ref:.0f} 1/cm")
print(f"Breakdown field, thin layer: {v_thin_num/thin/1e6:.3f} MV/cm")
print(f"Breakdown field, thick layer: {v_thick_num/thick/1e6:.3f} MV/cm")
print(f"Field ratio thick/thin: {ratio_num/2:.4f}")
print(f"Coefficient at thick-layer breakdown: {law(v_thick_num/thick):.1f} 1/cm")
print(f"Breakdown voltage, thin layer: {v_thin_num/1e3:.3f} kV")
print(f"Breakdown voltage, thick layer: {v_thick_num/1e3:.3f} kV")
print(f"Voltage ratio, generation matrix: {ratio_num:.5f}")
print(f"Voltage ratio, formula 2^(6/7): {2**(6/7):.5f}")
print(f"Daughters per pair, thick layer at old field: {growth_old_field:.4f}")
print(f"Thickness factor for twice the voltage: {thickness_factor:.4f}")
print(f"Thickness for twice the voltage: {thickness_factor*thin*1e4:.2f} um")
print(f"Hole/electron coefficient ratio {hole_ratio:.0f}:")
print(f"  thin-layer voltage: {u_thin/1e3:.3f} kV")
print(f"  voltage ratio: {u_thick/u_thin:.5f}")
print(f"  voltage shift, 80 to 160 cells: {u_thin-u_coarse:.4f} V")
print(f"Voltage ratio, electron power 7 and hole power 5: {mixed_ratio:.4f}")
print(f"Voltage ratio, both powers 5: {other[5]:.4f}")
print(f"Voltage ratio, both powers 9: {other[9]:.4f}")
print(f"Exponential law: a = {a_exp:.4g} 1/cm, b = {b_exp/1e6:.1f} MV/cm")
print(f"  local exponent at thick-layer breakdown: {exponent_thick:.3f}")
print(f"  thick-layer voltage: {e_thick/1e3:.3f} kV")
print(f"  voltage ratio: {exp_ratio:.4f}")
print(f"Relative permittivity: {eps_rel:.1f}; gap: {gap:.1f} eV")
print(f"Residual doping: {residual:.1e} cm^-3")
print(f"  field drop, thin and thick: {drops[0]/1e6:.3f}, {drops[1]/1e6:.3f} MV/cm")
print(f"  voltage shift, thin and thick: {shifts[0]*100:.3f}, {shifts[1]*100:.3f} %")
print(f"  voltage ratio: {doped_ratio:.4f}")
print(f"Contact doping: {contact:.1e} cm^-3")
print(f"  depletion depth per contact, thin layer: {contact_depth*1e7:.1f} nm")
print(f"  voltage shift, thin layer: {(c_thin/v_thin-1)*100:.3f} %")
print(f"  voltage ratio: {c_thick/c_thin:.4f}")
print(f"Built-in potential, rough upper size: {built_in:.1f} V")
print(f"  ratio of applied voltages: {built_in_ratio:.4f}")
print(f"Lower bound on dead space (no energy loss), threshold 1.5 gaps: {dead_space*1e7:.1f} nm")
print(f"  estimated voltage shift, thin layer: {dead_shift*100:.3f} %")
print(f"Tunnelling mass: {tunnel_mass:.1f} electron masses")
print(f"  tunnelling probability exponent at 6 MV/cm, triangular one-band barrier: -{tunnel_exponent:.1f}")
print(f"Coefficient 20 % lower: voltage shift {(w_thin/v_thin-1)*100:.2f} %")
print(f"  voltage ratio: {w_thick/w_thin:.4f}")
print("Exponential law, residual doping, contacts, built-in potential together:")
print(f"  applied voltages: {all_thin/1e3:.3f} and {all_thick/1e3:.3f} kV")
print(f"  ratio of applied voltages: {all_ratio:.4f}")
print("OK")
```

Running it gives:

```
Layer thicknesses: 10 and 20 um
Ionization coefficient at 6.0 MV/cm: 1000 1/cm
Breakdown field, thin layer: 6.000 MV/cm
Breakdown field, thick layer: 5.434 MV/cm
Field ratio thick/thin: 0.9057
Coefficient at thick-layer breakdown: 500.0 1/cm
Breakdown voltage, thin layer: 6.000 kV
Breakdown voltage, thick layer: 10.869 kV
Voltage ratio, generation matrix: 1.81145
Voltage ratio, formula 2^(6/7): 1.81145
Daughters per pair, thick layer at old field: 2.0000
Thickness factor for twice the voltage: 2.2449
Thickness for twice the voltage: 22.45 um
Hole/electron coefficient ratio 3:
  thin-layer voltage: 5.508 kV
  voltage ratio: 1.81145
  voltage shift, 80 to 160 cells: 0.0093 V
Voltage ratio, electron power 7 and hole power 5: 1.7811
Voltage ratio, both powers 5: 1.7411
Voltage ratio, both powers 9: 1.8517
Exponential law: a = 1.097e+06 1/cm, b = 42.0 MV/cm
  local exponent at thick-layer breakdown: 7.693
  thick-layer voltage: 10.919 kV
  voltage ratio: 1.8198
Relative permittivity: 5.7; gap: 5.5 eV
Residual doping: 1.0e+15 cm^-3
  field drop, thin and thick: 0.317, 0.635 MV/cm
  voltage shift, thin and thick: -0.070, -0.340 %
  voltage ratio: 1.8066
Contact doping: 1.0e+19 cm^-3
  depletion depth per contact, thin layer: 18.9 nm
  voltage shift, thin layer: 0.182 %
  voltage ratio: 1.8096
Built-in potential, rough upper size: 5.5 V
  ratio of applied voltages: 1.8122
Lower bound on dead space (no energy loss), threshold 1.5 gaps: 13.8 nm
  estimated voltage shift, thin layer: 0.039 %
Tunnelling mass: 0.2 electron masses
  tunnelling probability exponent at 6 MV/cm, triangular one-band barrier: -65.7
Coefficient 20 % lower: voltage shift 3.24 %
  voltage ratio: 1.8114
Exponential law, residual doping, contacts, built-in potential together:
  applied voltages: 6.002 and 10.887 kV
  ratio of applied voltages: 1.8140
OK
```
